# Keating's elastic identity for diamond-structure crystals, with relaxed sublattices

## The decision that depends on the identity

A force field for a diamond-structure crystal may have two constants, one for bond stretching and one for bond angles. Fitting them to $C_{11}$ and $C_{12}$ leaves nothing free to adjust $C_{44}$. Before using such a model for shear, one must decide whether its predicted $C_{44}$ is acceptable or whether another interaction is needed. Keating's identity,

$$
2C_{44}(C_{11}+C_{12})=(C_{11}-C_{12})(C_{11}+3C_{12}),
$$

answers this from the three elastic constants alone. Its derivation also shows why the two sublattices must be relaxed before $C_{44}$ is calculated.

The identity is a property of Keating's two-constant energy. Cubic symmetry allows three independent elastic constants, so a real diamond-structure crystal need not obey it. Measured constants can test the model but cannot prove the identity.

## Energy and geometry

Let $A$ be the edge of the cubic cell and $d=\sqrt3A/4$ the bond length. The energy is

$$
E=\frac{3}{8d^2}\left[
\alpha\sum_{\text{bonds}}(r^2-d^2)^2+
\beta\sum_{\text{angles}}\left(\mathbf r_i\cdot\mathbf r_j+\frac{d^2}{3}\right)^2
\right],\qquad \alpha,\beta>0 .
$$

Each bond is counted once. Each angle is counted once at its vertex, and atoms of both sublattices serve as vertices. The lattice is classical, at zero temperature and zero stress.

From an atom of the first sublattice the bonds are $\mathbf R_i=(A/4)\mathbf n_i$, with

$$
\mathbf n_1=(1,1,1),\quad \mathbf n_2=(1,-1,-1),\quad
\mathbf n_3=(-1,1,-1),\quad \mathbf n_4=(-1,-1,1).
$$

Since $\mathbf n_i\cdot\mathbf n_i=3$ and $\mathbf n_i\cdot\mathbf n_j=-1$ for $i\ne j$, the undeformed products are $R_i^2=3A^2/16=d^2$ and $\mathbf R_i\cdot\mathbf R_j=-A^2/16=-d^2/3$. Every bracket in $E$ therefore vanishes in the reference crystal. This has two consequences:

- The reference has zero energy and zero stress.
- The first-order change of each bracket gives the complete second-order energy. Second-order changes of a bracket enter $E$ at third order or higher, so the choice of finite-strain measure does not affect the elastic constants.

Apply a small symmetric strain $\varepsilon$, and let $\mathbf u$ be the displacement of the second sublattice relative to the first, beyond the homogeneous strain. Then $\mathbf r_i=(1+\varepsilon)\mathbf R_i+\mathbf u$.

One vector $\mathbf u$ suffices for the following reason. Homogeneous strain keeps the lattice translations, so the internal forces are the same in every primitive cell. For a stable lattice, the linear response to these forces is also the same in every cell. With two atoms per cell and rigid translation removed, one relative displacement remains.

To first order,

$$
\mathbf r_i\cdot\mathbf r_j-\mathbf R_i\cdot\mathbf R_j
=2\mathbf R_i\cdot\varepsilon\mathbf R_j+\mathbf u\cdot(\mathbf R_i+\mathbf R_j).
$$

Define

$$
T=\varepsilon_{xx}+\varepsilon_{yy}+\varepsilon_{zz},\qquad
\boldsymbol\gamma=(2\varepsilon_{yz},2\varepsilon_{zx},2\varepsilon_{xy}),\qquad
\mathbf w=\frac{4\mathbf u}{A}.
$$

The components of $\boldsymbol\gamma$ are engineering shears. Inserting tensor shears in their place would change the shear energy by a factor of four.

## Bond and angle brackets

**Bonds.** Set $i=j$. For all four bonds $n_yn_z=n_x$, $n_zn_x=n_y$ and $n_xn_y=n_z$, so

$$
\mathbf n_i\cdot\varepsilon\mathbf n_i
=T+2(\varepsilon_{yz}n_x+\varepsilon_{zx}n_y+\varepsilon_{xy}n_z)
=T+\mathbf n_i\cdot\boldsymbol\gamma .
$$

The strain term carries the factor $2(A/4)^2=A^2/8$. The displacement term is $2\mathbf u\cdot\mathbf R_i=(A/2)\mathbf n_i\cdot\mathbf u=(A^2/8)\mathbf n_i\cdot\mathbf w$. Hence

$$
r_i^2-d^2=\frac{A^2}{8}b_i,\qquad
b_i=T+\mathbf n_i\cdot(\boldsymbol\gamma+\mathbf w).
$$

Because $\sum_i\mathbf n_i=0$ and $\sum_i\mathbf n_i\mathbf n_i^{\mathsf T}=4I$,

$$
\sum_i b_i^2=4T^2+4|\boldsymbol\gamma+\mathbf w|^2 .
$$

**Angles.** For the pair $(1,2)$, $\mathbf n_1+\mathbf n_2=(2,0,0)$ and

$$
\mathbf n_1\cdot\varepsilon\mathbf n_2
=\varepsilon_{xx}-\varepsilon_{yy}-\varepsilon_{zz}-2\varepsilon_{yz}
=D_x-\gamma_x,\qquad D_k=2\varepsilon_{kk}-T .
$$

The displacement adds $(A/2)u_x=(A^2/8)w_x$. For the pair $(3,4)$, $\mathbf n_3+\mathbf n_4=(-2,0,0)$ and $\mathbf n_3\cdot\varepsilon\mathbf n_4=D_x+\gamma_x$, while the displacement adds $-(A^2/8)w_x$. The two brackets are therefore

$$
\frac{A^2}{8}\left[D_x-(\gamma_x-w_x)\right],\qquad
\frac{A^2}{8}\left[D_x+(\gamma_x-w_x)\right].
$$

Their cross terms cancel when the squares are added. Cyclic permutation of the axes gives the other four angles, so the sum of squares at one atom is

$$
\frac{A^4}{64}\,2\left[\sum_kD_k^2+|\boldsymbol\gamma-\mathbf w|^2\right].
$$

At an atom of the second sublattice all four bond vectors change sign. Their scalar products do not, so that atom contributes the same amount. Finally,

$$
\sum_kD_k^2=4\sum_k\varepsilon_{kk}^2-4T^2+3T^2
=4\sum_k\varepsilon_{kk}^2-T^2 .
$$

## Elastic energy and relaxation

The prefactor is $3/(8d^2)=2/A^2$. A primitive cell has four bonds, twelve angles and volume $A^3/4$. Its energy is

$$
E_{\rm cell}=\frac{A^2}{8}\left\{
\alpha\left[T^2+|\boldsymbol\gamma+\mathbf w|^2\right]
+\beta\left[4\sum_k\varepsilon_{kk}^2-T^2+|\boldsymbol\gamma-\mathbf w|^2\right]
\right\}.
$$

Division by the volume replaces the prefactor $A^2/8$ by $1/(2A)$ and gives the energy density $W$.

Normal strains do not couple to $\mathbf w$. With $T^2=\sum_k\varepsilon_{kk}^2+2\sum_{k<l}\varepsilon_{kk}\varepsilon_{ll}$, their part of the density is

$$
W_{\rm normal}=\frac1{2A}\left[
(\alpha+3\beta)\sum_k\varepsilon_{kk}^2
+2(\alpha-\beta)\sum_{k<l}\varepsilon_{kk}\varepsilon_{ll}\right].
$$

Comparison with the cubic elastic energy

$$
W=\frac{C_{11}}2\sum_k\varepsilon_{kk}^2
+C_{12}\sum_{k<l}\varepsilon_{kk}\varepsilon_{ll}
+\frac{C_{44}}2|\boldsymbol\gamma|^2
$$

gives

$$
C_{11}=\frac{\alpha+3\beta}{A},\qquad C_{12}=\frac{\alpha-\beta}{A}.
$$

If the sublattices are clamped to the homogeneous strain, $\mathbf w=0$ and

$$
C_{44}^{\rm clamped}=\frac{\alpha+\beta}{A}=\frac{C_{11}+C_{12}}2 .
$$

If they are free, the energy is stationary with respect to $\mathbf w$:

$$
\alpha(\boldsymbol\gamma+\mathbf w)-\beta(\boldsymbol\gamma-\mathbf w)=0,
\qquad \mathbf w=-\zeta\boldsymbol\gamma,\qquad
\zeta=\frac{\alpha-\beta}{\alpha+\beta}.
$$

This is a minimum because the second derivative is proportional to $\alpha+\beta>0$. The physical displacement is $\mathbf u=-A\zeta\boldsymbol\gamma/4$. At the minimum,

$$
\boldsymbol\gamma+\mathbf w=\frac{2\beta}{\alpha+\beta}\boldsymbol\gamma,
\qquad
\boldsymbol\gamma-\mathbf w=\frac{2\alpha}{\alpha+\beta}\boldsymbol\gamma,
$$

and the shear energy contains

$$
\alpha\frac{4\beta^2}{(\alpha+\beta)^2}
+\beta\frac{4\alpha^2}{(\alpha+\beta)^2}
=\frac{4\alpha\beta}{\alpha+\beta}.
$$

Therefore

$$
C_{44}=\frac{4\alpha\beta}{A(\alpha+\beta)},\qquad
\frac1{C_{44}}=\frac A4\left(\frac1\alpha+\frac1\beta\right).
$$

The second form is the rule for springs in series: the free sublattice divides the shear between stretching and bending.

## The identity and its limits

The constants combine as

$$
C_{11}-C_{12}=\frac{4\beta}{A},\qquad
C_{11}+3C_{12}=\frac{4\alpha}{A},\qquad
C_{11}+C_{12}=\frac{2(\alpha+\beta)}{A}.
$$

Consequently

$$
2C_{44}(C_{11}+C_{12})
=2\,\frac{4\alpha\beta}{A(\alpha+\beta)}\,\frac{2(\alpha+\beta)}A
=\frac{16\alpha\beta}{A^2}
=(C_{11}-C_{12})(C_{11}+3C_{12}),
$$

which proves the identity for this model.

Let $Q$ denote its left side divided by its right side. Relaxed sublattices give $Q=1$. Clamped sublattices give

$$
Q_{\rm clamped}=\frac{(\alpha+\beta)^2}{4\alpha\beta}
=1+\frac{(\alpha-\beta)^2}{4\alpha\beta}\ge1 .
$$

Two limits show the role of relaxation. When $\alpha=\beta$, shear exerts no net force on the sublattice, $\zeta=0$, and the clamped and relaxed values agree. When $\beta\ll\alpha$, the relaxed $C_{44}$ tends to $4\beta/A$, whereas the clamped value tends to $\alpha/A$. Clamping then forces stiff bonds to stretch in a deformation that the free crystal accommodates mainly by changing angles.

The derivation was compared with numerical second derivatives of the full nonlinear energy of a periodic eight-atom cube, in which every atom could relax. The sets $(A,\alpha,\beta)$ were $(0.5,40,10)$, $(0.7,30,25)$ and $(0.6,12,20)$, in nm, N/m and N/m. The largest value of $|Q-1|$ was $8.8\times10^{-8}$.

## A third interaction breaks the identity

Suppose stretches of adjacent bonds are coupled by

$$
E_\sigma=\frac{3\sigma}{8d^2}\sum_{\text{angles}}(r_i^2-d^2)(r_j^2-d^2).
$$

At one atom, $\sum_i b_i=4T$ gives

$$
\sum_{i<j}b_ib_j
=\frac12\left[\left(\sum_i b_i\right)^2-\sum_i b_i^2\right]
=6T^2-2|\boldsymbol\gamma+\mathbf w|^2 .
$$

Both atoms of the cell contribute, so

$$
E_{\sigma,\rm cell}=\frac{2\sigma}{A^2}\,\frac{A^4}{64}
\left(12T^2-4|\boldsymbol\gamma+\mathbf w|^2\right)
=\frac{A^2\sigma}{8}\left(3T^2-|\boldsymbol\gamma+\mathbf w|^2\right).
$$

Thus $\alpha$ becomes $p=\alpha+3\sigma$ in the dilation term and $q=\alpha-\sigma$ in the shear term. For $p,q,\beta>0$, the earlier steps now give

$$
C_{11}=\frac{p+3\beta}{A},\qquad C_{12}=\frac{p-\beta}{A},\qquad
C_{44}=\frac{4q\beta}{A(q+\beta)},
$$

$$
Q=\frac{q(p+\beta)}{p(q+\beta)}
=1-\frac{4\sigma\beta}{p(q+\beta)} .
$$

Within this extension the identity holds if and only if $\sigma=0$. For $A=0.50$ nm and $(\alpha,\beta,\sigma)=(40,10,4)$ N/m, one has $p=52$ and $q=36$ N/m. The formula and the differentiated lattice energy both give $Q=0.9331$.

The three-constant model can be fitted directly:

$$
p=\frac{A(C_{11}+3C_{12})}{4},\quad
\beta=\frac{A(C_{11}-C_{12})}{4},\quad
q=\frac{AC_{44}\beta}{4\beta-AC_{44}},\quad
\sigma=\frac{p-q}{4},
$$

and then $\alpha=p-3\sigma$. A positive $q$ requires $C_{44}<C_{11}-C_{12}$. When these two quantities are close, the denominator is small and $\sigma$ is sensitive to errors in the data.

## Silicon

Rough measured values are $C_{11}=170$, $C_{12}=64$ and $C_{44}=80$ GPa, with $A=0.54$ nm. The rounding half-widths of the three constants are taken as 5, 0.5 and 0.5 GPa. They describe the rounding of these inputs and are not experimental error bars.

Since $1\ \mathrm{GPa\,nm}=1\ \mathrm{N/m}$,

$$
\alpha=\frac{0.54\,(170+3\times64)}4=48.87\ \mathrm{N/m},\qquad
\beta=\frac{0.54\,(170-64)}4=14.31\ \mathrm{N/m}.
$$

The prediction for the remaining constant is

$$
C_{44}=\frac{(170-64)(170+192)}{2(170+64)}
=\frac{38372}{468}=82.0\ \mathrm{GPa}.
$$

The edge $A$ cancels from this prediction. Rounding of $C_{11}$ and $C_{12}$ spreads it from 78.5 to 85.4 GPa, which includes the rough measured 80 GPa. In the identity itself,

$$
Q=\frac{2\times80\times234}{106\times362}
=\frac{37440}{38372}=0.976,
$$

with a rounding range of 0.931 to 1.026. These data are compatible with the identity but cannot resolve a violation of a few percent.

They do discriminate against clamped sublattices. The clamped prediction is $(170+64)/2=117$ GPa, with a rounding range of 114.2 to 119.8 GPa. For the central inputs, relaxation lowers the model's $C_{44}$ by 35 GPa, or 30% of the clamped value. The internal-strain parameter is $\zeta=0.547$.

The relaxed value is the right one for ordinary mechanical or ultrasonic measurements, whose frequencies lie far below the optical frequency of about 16 THz. The sublattices then follow the applied strain.

Fitting all three central values gives $\alpha=45.24$, $\beta=14.31$ and $\sigma=1.21$ N/m, so $\sigma/\alpha=0.027$. At fixed $A$, rounding spreads $\sigma$ from $-1.55$ to $2.99$ N/m. Zero lies inside this range, so the rounded inputs do not establish the need for the extra coupling. The spread is wide because $C_{11}-C_{12}-C_{44}$ is 26 GPa, while $C_{11}$ alone is uncertain by 5 GPa. Even the sign of $\sigma$ depends on the rounding: the less rounded values $C_{11}=165.8$, $C_{12}=63.9$ and $C_{44}=79.6$ GPa, with $A=0.5431$ nm, give $\sigma=-0.21$ N/m and $Q=1.004$.

## Effects outside the static model

**Temperature.** The derivation omits zero-point and thermal motion. A common fractional change of all three constants leaves $Q$ unchanged, because both sides of the identity are quadratic in them. Independent changes of 1% in each constant shift $Q$ by at most 0.027 over the sign combinations. This is a sensitivity estimate and not a calculated temperature dependence for silicon.

**Adiabatic measurement.** Let $a$ be the linear expansion coefficient, $K$ the bulk modulus and $c$ the heat capacity per volume at fixed strain. Let $\mathcal T$ be the temperature; $T$ remains the trace of the strain. Heating by $d\mathcal T$ at fixed strain changes each normal stress by $-3aK\,d\mathcal T$. The corresponding Maxwell relation gives an entropy change per volume of $3aK\,dT$ for a dilation $dT$ at fixed temperature. Heating at fixed strain adds $c\,d\mathcal T/\mathcal T$, so constant entropy requires $d\mathcal T=-(3aK\,\mathcal T/c)\,dT$. The extra normal stress adds

$$
\Delta C=\frac{\mathcal T(3aK)^2}{c}
$$

equally to $C_{11}$ and $C_{12}$. With rough values $\mathcal T=300$ K, $a=2.6\times10^{-6}$ K$^{-1}$ and $c=1.6\times10^6$ J m$^{-3}$ K$^{-1}$, and with $K=(170+128)/3=99.3$ GPa, this is 0.11 GPa. Converting from adiabatic to isothermal constants moves $Q$ by 0.0003, which is negligible here.

**Finite strain.** For uniaxial strain $\varepsilon$, every bracket is proportional to $(1+\varepsilon)^2-1=2\varepsilon(1+\varepsilon/2)$. The energy is therefore its quadratic form multiplied by $(1+\varepsilon/2)^2$, which is 1.0% more at $\varepsilon=0.01$ and 1.0% less at $\varepsilon=-0.01$. At 1% engineering shear, applied as the symmetric deformation $1+\varepsilon$, the relaxed excess is 0.002%. Other ways of applying the same shear give different values of this small size, for example 0.007% for simple shear. It is much smaller because a twofold rotation reverses a single shear component, which excludes a cubic term. These figures describe the Keating energy and do not measure silicon's real anharmonicity.

**Optical frequency.** With $\varepsilon=0$, the cell energy is $2(\alpha+\beta)|\mathbf u|^2$, a spring of stiffness $4(\alpha+\beta)$. The reduced mass of two atoms of mass $m$ is $m/2$, hence

$$
\omega^2=\frac{8(\alpha+\beta)}m .
$$

For a rough mass of 28 u the frequency is 16.6 THz, against a rough measured 16 THz. The corresponding stiffness excess is 8%. Rounding of 16 THz by half a unit already accounts for about 6%, and rounding of $C_{11}+C_{12}$ for about 2%, so these rounded inputs alone do not resolve a failure of the model. Less rounded values do: $C_{11}=165.8$ GPa, $C_{12}=63.9$ GPa, $A=0.5431$ nm and a mass of 28.09 u give 16.5 THz, against a measured value of about 15.55 THz. The stiffness excess is then about 12%, so constants fitted to elasticity overestimate this optical frequency by about 6%.

For the elastic constants of lightly doped silicon under low stress near room temperature, the two-constant model is thus a reasonable choice. The rounded inputs confirm $C_{44}$ only to several percent, while the less rounded constants predict 79.3 GPa against 79.6 GPa measured, a difference of 0.4%. Heavy doping adds a free-carrier contribution to the elastic constants that this energy omits. Strained device layers violate the zero-stress assumption. At 1% extension along a cube axis, with the lateral dimensions held fixed, the model's energy correction is the 1.0% found above, and its stiffness along that axis, defined as $d^2W/d\varepsilon^2$ with $W$ per unstrained volume, rises by 3.0%. For real silicon, the measured third-order constant $C_{111}$ of about $-825$ GPa with $C_{11}=165.8$ GPa gives, to third order in the Lagrangian strain, an energy correction of about $-0.7\%$ and a stiffness change of about $-2\%$, both opposite in sign to the model's. If stiffness is instead taken as $\rho v^2$ of the strained crystal, both stiffness figures rise by about one percentage point, to $+4\%$ and $-1\%$, and the signs remain opposite. The model should therefore not be used to predict how strain changes the stiffness. Polar crystals add long-range Coulomb forces that this energy omits, so the silicon result cannot be assumed for them. Other nonpolar crystals also need their own test.

## Use in a calculation

1. Compute $C_{11}$, $C_{12}$ and the relaxed $C_{44}$ at zero stress, using engineering shear.
2. Evaluate $Q$ and carry the input uncertainties through it.
3. If the range of $Q$ includes 1, the elastic data give no reason to reject the two-constant model. They do not validate it for phonons at short wavelength, defects or large strain. For silicon, the less rounded constants give a lowest frequency of about 7.75 THz at the zone-boundary point $X$, against about 4.5 THz measured.
4. If the range excludes 1, no choice of $\alpha$ and $\beta$ fits all three constants within those uncertainties. The coupling $\sigma$ is one possible extension, and a good elastic fit does not identify it as the microscopic cause.
5. If a Keating implementation returns $C_{44}=(C_{11}+C_{12})/2$ with $\alpha\ne\beta$, its sublattices have not relaxed.

The numerical output below gives the remaining digits and the finite-difference convergence: changing the step from $10^{-3}$ to $10^{-4}$ alters silicon's model $C_{44}$ by less than 0.001 GPa.

## Numbers as computed

```
Largest identity error, three test lattices: 8.8e-08
Coupled test lattice edge: 0.50 nm
Coupled test alpha, beta, sigma: 40, 10, 4 N/m
Coupled test left/right ratio: 0.9331
Silicon inputs below are rough measured values
C11: 170 GPa, rounding half-width 5.0 GPa
C12: 64 GPa, rounding half-width 0.5 GPa
C44: 80 GPa, rounding half-width 0.5 GPa
Cubic edge: 0.54 nm
alpha from C11 and C12: 48.87 N/m
beta from C11 and C12: 14.31 N/m
Internal-strain parameter zeta: 0.547
Clamped C44 from lattice: 117.0 GPa
Relaxed C44 from lattice: 82.0 GPa
C44 shift, difference step 1e-3 against 1e-4: 6.5e-04 GPa
Relaxed C44 range from rounding: 78.5 to 85.4 GPa
Clamped C44 range from rounding: 114.2 to 119.8 GPa
Identity left side: 37440 GPa^2
Identity right side: 38372 GPa^2
Left/right ratio: 0.976
Ratio range from rounding: 0.931 to 1.026
Three-constant fit alpha: 45.24 N/m
Three-constant fit beta: 14.31 N/m
Three-constant fit sigma: 1.21 N/m
Fitted sigma/alpha: 0.027
Sigma range from rounding: -1.55 to 2.99 N/m
Largest ratio shift, independent 1% changes: 0.027
Temperature for adiabatic estimate: 300 K
Rough linear expansion coefficient: 2.6e-06 1/K
Rough heat capacity: 1.6e+06 J/(m^3 K)
Bulk modulus from inputs: 99.3 GPa
Adiabatic minus isothermal C11 or C12: 0.113 GPa
Ratio shift, adiabatic to isothermal: 0.00028
Energy departure at 1% uniaxial strain: 1.003 %
Energy departure at 1% engineering shear: 0.0019 %
Rough atomic mass: 28 u
Model optical frequency: 16.6 THz
Rough measured optical frequency: 16 THz
Optical stiffness excess of model: 8 %
```
